\section*{Free bond counts and short-range order in ternary and quaternary alloys}

Suppose one tries to explain an ordered arrangement of Al and Ga in AlGaAs by saying that Al--As bonds are stronger than Ga--As bonds, so that the crystal rearranges to make more of them. The explanation fails because no rearrangement can change the number of Al--As bonds. If part of the arsenic is replaced by phosphorus, the same kind of argument becomes sound, but the strength of any single bond is then the wrong quantity to look at. A count of what composition leaves free settles both cases.

Take a zinc-blende crystal with $N$ cation sites and $N$ anion sites. Every atom has four nearest neighbours, all on the other sublattice. Surfaces are removed by periodic boundaries, and there are no vacancies and no antisites (atoms on the wrong sublattice). Let there be $m$ cation species and $q$ anion species, with $N_i$ cations of species $i$ and $M_j$ anions of species $j$, and let $n_{ij}$ be the number of $i$--$j$ bonds. Counting the bonds that leave the atoms of each species gives
\begin{equation}
\sum_{j=1}^{q} n_{ij}=4N_i,\qquad \sum_{i=1}^{m} n_{ij}=4M_j .
\end{equation}
These are $m+q$ linear conditions on $mq$ unknowns. To see how many are independent, multiply the cation conditions by $a_i$ and the anion conditions by $b_j$, and ask when the left sides add up to zero for all $n_{ij}$. The coefficient of $n_{ij}$ in the sum is $a_i+b_j$, which must vanish for every pair. Hence all $a_i$ equal one number $a$ and all $b_j$ equal $-a$. There is one redundancy, which states that both sets of conditions count the same $4N$ bonds. The number of counts left free is
\begin{equation}
mq-(m+q-1)=(m-1)(q-1).
\end{equation}

The crystal can use all of this freedom. Let a cation A have four C neighbours, and let a cation B elsewhere have three C neighbours and one D neighbour. Exchanging A and B lowers $n_{AC}$ and $n_{BD}$ by one and raises $n_{AD}$ and $n_{BC}$ by one, at unchanged composition. Such fourfold changes, made with one fixed reference cation B and one fixed reference anion D, give $(m-1)(q-1)$ independent directions, provided that the crystal is large enough to contain these surroundings.

For a common-anion ternary A$_x$B$_{1-x}$C, $m=2$ and $q=1$, so nothing is free: $n_{AC}=4Nx$ and $n_{BC}=4N(1-x)$ in every arrangement. The same holds for a quaternary with three cations and one anion, so the number of elements does not decide the matter. The quaternary A$_x$B$_{1-x}$C$_y$D$_{1-y}$, mixed on both sublattices, has one free count. Let $p=n_{AC}/4N$ be the fraction of all bonds that are A--C. A fraction $x$ of the bonds starts at A and a fraction $y$ ends at C, so
\begin{equation}
p_{AC}=p,\quad p_{AD}=x-p,\quad p_{BC}=y-p,\quad p_{BD}=1-x-y+p .
\end{equation}
None of these can be negative, which confines $p$ to $\max(0,x+y-1)\le p\le\min(x,y)$.

Now give each bond an energy $e_{ij}$, negative for binding, that does not depend on its surroundings. In the ternary the total bond energy is then a constant at fixed composition and cannot favour any arrangement. In the quaternary,
\begin{align}
\frac{E}{4N}&=p\,e_{AC}+(x-p)e_{AD}+(y-p)e_{BC}+(1-x-y+p)e_{BD}\nonumber\\
&=x\,e_{AD}+y\,e_{BC}+(1-x-y)e_{BD}+p\,\Delta,\\
\Delta&=e_{AC}+e_{BD}-e_{AD}-e_{BC}.
\end{align}
Only the exchange energy $\Delta$ acts on the arrangement. A very strong A--C bond produces no order if A--D exceeds B--D by as much as A--C exceeds B--C, because then $\Delta=0$.

The direction of the order follows from statistical mechanics without approximation. With $\theta=\Delta/kT$, each arrangement of given composition has weight $e^{-\theta n_{AC}}$, apart from a common factor. Let $Z=\sum e^{-\theta n_{AC}}$. Then $\langle n_{AC}\rangle=-\,d\ln Z/d\theta$, and a second derivative gives
\begin{equation}
\frac{d\langle n_{AC}\rangle}{d\theta}=-\left(\langle n_{AC}^2\rangle-\langle n_{AC}\rangle^2\right)<0 .
\end{equation}
The variance is positive because arrangements with different $n_{AC}$ exist. At $\theta=0$ the two sublattices are filled independently, so $\langle p\rangle=xy$. Therefore $\Delta<0$ gives $\langle p\rangle>xy$ and $\Delta>0$ gives $\langle p\rangle<xy$, at every finite temperature.

The size of a weak effect needs the variance at $\theta=0$. Let $C_{ij}=1$ if cation site $i$ and anion site $j$ are neighbours and $0$ otherwise. Write the occupation of cation site $i$ by A as $x+\sigma_i$ and that of anion site $j$ by C as $y+\tau_j$. Fixed composition means $\sum_i\sigma_i=\sum_j\tau_j=0$, and each row and column of $C$ sums to 4, so the terms linear in $\sigma$ or $\tau$ drop out:
\begin{equation}
n_{AC}=4Nxy+\sum_{ij}C_{ij}\sigma_i\tau_j .
\end{equation}
In the random alloy $\langle\sigma_i^2\rangle=x(1-x)$. The condition $\sum_k\sigma_k=0$ then requires $\langle\sigma_i\sigma_k\rangle=-x(1-x)/(N-1)$ for $i\ne k$. Both cases are contained in $\langle\sigma_i\sigma_k\rangle=x(1-x)\frac{N}{N-1}(\delta_{ik}-\frac1N)$, and $\tau$ obeys the same law with $y$. Squaring the sum and averaging leaves the factor $4N-16-16+16$: the first term is $\sum C_{ij}^2$, the next two come from one factor $-1/N$ each, and the last from both. Thus
\begin{equation}
\mathrm{Var}(n_{AC})=4N\,x(1-x)y(1-y)\left(1-\frac4N\right)\left(\frac{N}{N-1}\right)^2 .
\end{equation}
Dividing by $4N$ and letting $N$ grow gives, to first order in $\theta$,
\begin{equation}
\langle p\rangle\simeq xy-\theta\,x(1-x)y(1-y).
\end{equation}

For stronger coupling an entropy at given $p$ is needed. Consider first a network in which every site has four neighbours but no path closes into a ring. Build an arrangement outward from one site. Each new atom $j$ attached to an atom $i$ has conditional probability $p_{ij}/p_i$, where $p_i$ is the site fraction of $i$. Multiplying these factors, every bond contributes $p_{ij}$, and every site appears to the power $-3$: the first site has one factor $p_i$ and four denominators, and each later site has three onward bonds. Taking $-k\langle\ln(\text{probability})\rangle$, with four bonds, one cation and one anion per cation, gives
\begin{equation}
\frac{S}{Nk}=-4\sum_{ij}p_{ij}\ln p_{ij}+3\left[s(x)+s(y)\right],\qquad s(u)=u\ln u+(1-u)\ln(1-u).
\end{equation}
Using this entropy for zinc blende is the pair, or Bethe, approximation. It ignores the correlations carried around closed rings, the shortest of which has six bonds. The free energy per cation divided by $kT$, without terms fixed by composition, is
\begin{equation}
f=4\Big[\theta p+\sum_{ij}p_{ij}\ln p_{ij}\Big]-3\left[s(x)+s(y)\right].
\end{equation}
When $f$ is differentiated at fixed $x$ and $y$, the constants from $d(u\ln u)=(\ln u+1)\,du$ cancel as $1-1-1+1$, and
\begin{equation}
\theta+\ln\frac{p(1-x-y+p)}{(x-p)(y-p)}=0
\quad\Longrightarrow\quad
\frac{p(1-x-y+p)}{(x-p)(y-p)}=K,\qquad K=e^{-\Delta/kT}.
\end{equation}
This is a law of mass action for the exchange AD + BC $\to$ AC + BD. The second derivative of $f$ is $4\sum_{ij}1/p_{ij}>0$, so the solution is a single minimum. Multiplying out and collecting powers of $p$,
\begin{equation}
(K-1)p^2-bp+Kxy=0,\qquad b=1+(K-1)(x+y).
\end{equation}
The root $[b-\sqrt{b^2-4K(K-1)xy}\,]/[2(K-1)]$ tends to $xy$ as $K\to1$, whereas the other root diverges. The left side of the quadratic equals $K(x-p)(y-p)-p(1-x-y+p)$, which is positive at the lower end of the allowed range and negative at the upper end. The two roots therefore never merge, and the same one applies for all $K$. Multiplying its numerator and denominator by $b+\sqrt{\cdots}$ gives a form that is regular at $K=1$:
\begin{equation}
p=\frac{2Kxy}{b+\sqrt{b^2-4K(K-1)xy}} .
\end{equation}

Near $p=xy$ the sum $\sum1/p_{ij}$ equals $1/[x(1-x)y(1-y)]$, so the minimum shifts by $-\theta x(1-x)y(1-y)$, in agreement with the exact first-order result. In the opposite limit, $K\to\infty$ forces $(x-p)(y-p)\to0$ and hence $p\to\min(x,y)$, while $K\to0$ drives $p$ to its lower end. These limits assume a uniform alloy. Whether the model keeps it stable depends on composition: at $x=y=1/2$, for example, it does not, as the stability condition derived next shows.

To find where uniformity is lost, $f$ must be convex in $x$ and $y$ after $p$ has been eliminated. Let $\phi(x,y)$ be the minimum over $p$ of the square bracket that multiplies 4 in $f$. For one bond with occupations $s,t\in\{0,1\}$, define $g(\lambda,\mu)=\ln\sum_{st}e^{\lambda s+\mu t-\theta st}$. Then $x=\partial g/\partial\lambda$, $y=\partial g/\partial\mu$ and $\phi=\lambda x+\mu y-g$. The gradient of $\phi$ is $(\lambda,\mu)$, and its second-derivative matrix is the inverse of $\partial(x,y)/\partial(\lambda,\mu)$, which is the covariance matrix $\Sigma$ of $s$ and $t$. Since $s''(u)=1/[u(1-u)]$, the Hessian of $f$ is
\begin{equation}
H=4\Sigma^{-1}-3\begin{pmatrix}\frac1{x(1-x)}&0\\0&\frac1{y(1-y)}\end{pmatrix},\qquad
r=\frac{p-xy}{\sqrt{x(1-x)y(1-y)}} .
\end{equation}
Measuring $x$ and $y$ in units of $\sqrt{x(1-x)}$ and $\sqrt{y(1-y)}$ turns $\Sigma$ into a matrix with 1 on the diagonal and $r$ off it. The eigenvalues of $H$ become $4/(1\pm r)-3$. Both are positive when $|r|<1/3$, which is the condition for local stability. At $x=y=1/2$ the mass-action law gives $p/(\frac12-p)=\sqrt K$, so $r=4p-1=(\sqrt K-1)/(\sqrt K+1)$. The limit $|r|=1/3$ is reached at $\sqrt K=2$ or $1/2$, that is, at
\begin{equation}
kT_c=\frac{|\Delta|}{2\ln2}.
\end{equation}
For $\Delta<0$ the unstable fluctuation raises $x$ and $y$ together, towards regions rich in AC and regions rich in BD.

As an example take Al$_{0.3}$Ga$_{0.7}$P$_{0.4}$As$_{0.6}$ at a growth temperature of 900 K, with A = Al and C = P. Let $\Delta=-0.05$ eV per bond. This value is assumed for illustration and not derived here; its negative sign favours Al--P with Ga--As. Then $kT=0.07756$ eV, $\theta=-0.6447$ and $K=1.9054$. It follows that $b=1+0.9054\times0.7=1.6338$, the square root is $1.3569$, and
\begin{equation}
p=\frac{2\times1.9054\times0.12}{1.6338+1.3569}=0.1529,
\end{equation}
against $xy=0.12$ for the random alloy. The first-order formula gives $0.12+0.6447\times0.0504=0.1525$. The close agreement is helped by the composition, because the next term is proportional to $(1-2x)(1-2y)$, which is only 0.08 here. At $x=y=0.1$ the same coupling gives an excess $p-xy$ of 0.0063, against 0.0052 to first order. A Monte Carlo calculation that swaps like-sublattice atoms at fixed composition in a periodic crystal of 2000 atoms also gives $0.1529$. Its sampling noise and finite-size shift are each of order $10^{-4}$, so any effect of the neglected rings is at most a few $10^{-4}$ at this coupling. Reversing the sign of $\Delta$ gives $p=0.0888$.

Per cation, the Al--P count rises from 0.480 to 0.612 and Ga--As from 1.680 to 1.812, while Al--As falls from 0.720 to 0.588 and Ga--P from 1.120 to 0.988. All four change by the same 0.132, as one free count requires. Phosphorus makes up $p/x=51\%$ of the neighbours of Al and $(y-p)/(1-x)=35\%$ of those of Ga, although it fills 40\% of the anion sites. In AlGaAs with the same $x$ there are 1.2 Al--As and 2.8 Ga--As bonds per cation, whatever the arrangement.

The bond energy falls by $4\times0.05\times0.0329=0.0066$ eV per cation. Subtracting the pair entropy from its random value gives the loss $4k\sum p_{ij}\ln(p_{ij}/p_ip_j)=0.0425\,k$, which costs $0.0425\times0.07756=0.0033$ eV at 900 K. Half of the energy gain is thus paid back, as expected near a quadratic minimum. The correlation is $r=0.0329/\sqrt{0.0504}=0.147$, well below $1/3$. On a grid of compositions from 0.01 to 0.99 in steps of 0.01, $|r|$ at 900 K does not exceed 0.16, so the bond model shows no tendency to demix at growth. Solving $|r|=1/3$ numerically for the example's composition puts the loss of local stability near 390 K. On cooling, separation into two phases already lowers the free energy slightly above this, near 400 K, and $T_c$ at $x=y=1/2$ is about 420 K. These are values of the pair approximation, which overestimates $T_c$: with the rings of the real lattice included, the same bond energies give a $T_c$ near 390 K at $x=y=1/2$. The calculated order therefore refers to growth, and its survival at room temperature rests on the assumption that atoms stop exchanging sites during cooling.

Bond energies in a real alloy do depend on their surroundings, both through strain and through shifts of electronic charge. The electronic part is left out here, and nothing below shows that it is small. Only the strain is estimated, with the Keating force field,
\begin{equation}
E_s=\frac{3}{8d^2}\Big[\alpha\sum_b(r_b^2-d_b^2)^2+\beta\sum_{b,b'}\big(\mathbf r_b\!\cdot\!\mathbf r_{b'}+\tfrac13d_bd_{b'}\big)^2\Big],
\end{equation}
where $\mathbf r_b$ is a bond vector, $d_b$ its natural length, and $b,b'$ are bonds sharing an atom. Rough values are $\alpha=40$ N/m, $\beta=9$ N/m and $d=0.24$ nm, with bonds 0.0004 nm longer for Al than for Ga and 0.009 nm shorter for P than for As. The atoms and the cell were relaxed in harmonic order, and the resulting energy was used in Monte Carlo runs at 900 K on a periodic cell of 128 atoms with 19 Al and 26 P. The excess $p-xy$ was $0.0317\pm0.0002$ without strain and $0.0310\pm0.0002$ with it. The change of about $-2\%$ is only twice its noise of $1\%$ and is not a resolved effect. In cubic cells of 216 and 512 atoms at nearly the same composition it is zero within a noise of $0.5$ to $1\%$. Strain therefore alters the excess by a few per cent at most, with a sign that is not established. In harmonic order, with one $\alpha$ and $\beta$ for all bonds and additive length changes, the direct strain coupling between a cation and an anion is proportional to the product of their two length changes, and the one for Al and Ga is tiny: the coupling of a neighbouring pair is of the order of 1 meV, against 50 meV for $\Delta$. Stiffnesses and lengths that differ among the four bond types add a further term of about 1 meV, which the runs above leave out and which does not alter the estimate of a few per cent. For a cation pair of very different size this coupling, which also reaches beyond nearest neighbours, would have to be kept in the energy.

The same calculation marks the limit of the statement about ternaries. In GaPAs, with no Al in the cell, all nearest-neighbour counts are fixed. Yet strain lowers the fraction of second-neighbour anion pairs that are P--P from the random value $26\times25/(64\times63)=0.1612$ to $0.1581\pm0.0001$. The quoted error is sampling noise only. The drop also depends on the cell, being about 0.003 here and about 0.002 in cubic cells of 216 and 512 atoms, so only its sign and order of magnitude should be relied on. Fixed bond counts rule out order driven by constant bond energies, but not all short-range order.

For AlGaPAs layers, 900 K is a plausible temperature of vapour-phase growth, but $\Delta$ is only an assumed value. Half the assumed value gives $p=0.136$ and one and a half times it gives $0.169$. Antisites are negligible if they cost about 2 eV each, since the Boltzmann factor is then $6\times10^{-12}$. Equilibrium in the bulk is also an assumption, and it may fail because atoms are built in at a moving surface, where bonding differs. If they were built in at random and never exchanged afterwards, $p$ would stay at 0.12 and the whole excess of 0.033 would be absent. The free bond count permits the order. How much of it forms depends on the exchange energy, the composition and the growth conditions.
